**Zone shifts of a null ellipsometer with an imperfect quarter-wave plate**

For a lossless compensator at $C=\pm45^\circ$ with retardance $90^\circ+\varepsilon$, the reading of $\Delta$ has no first-order error, and $\ln\tan\Psi$ shifts by $ac\,\varepsilon\sin\Delta$. Here $\tan\Psi\,e^{i\Delta}=r_p/r_s$, and $a$ and $c$ are the signs of the analyzer azimuth $A$ and of $C$. The program finds the nulls from the Jones matrices by requiring linearly polarized reflected light, and confirms one of them by minimizing the detected intensity. It asserts the first-order slopes for errors of retardance, amplitude ratio and compensator azimuth in all four zones of 15 samples, and the closed forms at $\varepsilon=-0.4$ and $0.25$ rad. It also asserts the pair-averaging rule, the recovery of $\varepsilon$ from a pair of zones, and the agreement of the film reflection formula with a characteristic matrix. For a 100 nm oxide film on silicon and $\varepsilon=2^\circ$, the output shows $\Psi$ readings of 42.19° and 40.24° about a true 41.21°, while $\Delta$ moves by 0.006°. A single zone then gives a thickness of 101.6 or 98.3 nm, and the pair mean gives 100.0 nm.

## Verification by program

```python
"""Null ellipsometer: polarizer P, compensator C = c*45 deg, sample, analyzer A.
Result under test: a retardance error eps of the quarter-wave plate leaves the
reading of Delta unchanged to first order and shifts ln(tan Psi) by
a*c*eps*sin(Delta), where a = sign(A) and c = sign(C).
The shift is therefore opposite in the two nulls found at one compensator setting.
Symbols: rho = r_p/r_s = tan(Psi) exp(i Delta); time factor exp(+i omega t);
azimuths from the p axis; compensator slow/fast ratio = exp(eta - i(pi/2+eps));
gamma = azimuth error of the compensator. Angles are in radians inside the code.
"""
import numpy as np
from scipy.optimize import brentq, fsolve, minimize

deg = np.pi / 180


def wrap(angle):
    return float(np.angle(np.exp(1j * angle)))


def optics_matrix(rho, c, eps, eta=0.0, gamma=0.0):
    """Jones matrix of compensator followed by sample (common factor r_s removed)."""
    C = c * np.pi / 4 + gamma
    turn = np.array([[np.cos(C), np.sin(C)], [-np.sin(C), np.cos(C)]])
    plate = np.diag([1.0, np.exp(eta - 1j * (np.pi / 2 + eps))])
    return np.diag([rho, 1.0]) @ turn.T @ plate @ turn


def find_nulls(rho, c, eps, eta=0.0, gamma=0.0):
    """All nulls at one compensator setting, as {sign of A: (P, A)}."""
    M = optics_matrix(rho, c, eps, eta, gamma)

    def ellipticity(P):
        E = M @ np.array([np.cos(P), np.sin(P)])
        return float(np.imag(E[0] * np.conj(E[1])))

    grid = np.linspace(0.0123, 0.0123 + np.pi, 61)
    values = [ellipticity(P) for P in grid]
    nulls = {}
    count = 0
    for k in range(len(grid) - 1):
        if values[k] * values[k + 1] < 0:
            P = brentq(ellipticity, grid[k], grid[k + 1], xtol=1e-15, rtol=1e-15)
            E = M @ np.array([np.cos(P), np.sin(P)])
            A = float(np.arctan(np.real(-E[0] / E[1])))
            assert abs(np.cos(A) * E[0] + np.sin(A) * E[1]) < 1e-11
            nulls[int(np.sign(A))] = (P % np.pi, A)
            count += 1
    assert count == 2 and set(nulls) == {1, -1}
    return nulls


def read_zone(c, a, P, A):
    """Readings (Psi, Delta) by the rules valid for a perfect quarter-wave plate."""
    return abs(A), np.pi - 2 * c * P + a * c * np.pi / 2


def shifts(rho, c, eps, eta=0.0, gamma=0.0):
    """{a: (shift of ln tan Psi, shift of Delta)} of readings from true values."""
    out = {}
    for a, (P, A) in find_nulls(rho, c, eps, eta, gamma).items():
        psi, delta = read_zone(c, a, P, A)
        out[a] = (np.log(np.tan(psi)) - np.log(abs(rho)),
                  wrap(delta - np.angle(rho)))
    return out


# ---- tests over many samples, both compensator settings, both signs of A ----
samples = [(p * deg, d * deg) for p in (12, 41, 70) for d in (-140, -35, 20, 77, 155)]
h = 1e-4
for psi, delta in samples:
    rho = np.tan(psi) * np.exp(1j * delta)
    for c in (1, -1):
        ideal = shifts(rho, c, 0.0)
        plus, minus = shifts(rho, c, h), shifts(rho, c, -h)
        eta_p, eta_m = shifts(rho, c, 0, eta=h), shifts(rho, c, 0, eta=-h)
        gam_p, gam_m = shifts(rho, c, 0, gamma=h), shifts(rho, c, 0, gamma=-h)
        for a in (1, -1):
            # perfect plate: reading rules return the true values
            assert max(abs(np.array(ideal[a]))) < 1e-11
            # slopes with respect to each imperfection, from the nulls themselves
            slope = (np.array(plus[a]) - np.array(minus[a])) / (2 * h)
            assert np.allclose(slope, [a * c * np.sin(delta), 0], atol=1e-6)
            slope = (np.array(eta_p[a]) - np.array(eta_m[a])) / (2 * h)
            assert np.allclose(slope, [0, a * c * np.sin(delta)], atol=1e-6)
            slope = (np.array(gam_p[a]) - np.array(gam_m[a])) / (2 * h)
            assert np.allclose(slope, [2 * a * np.cos(delta), -2 * c], atol=1e-6)
        # closed forms at large errors, and the leading second-order term of Delta
        for eps in (-0.4, 0.25):
            got = shifts(rho, c, eps)
            d_read = np.arctan2(np.sin(delta), np.cos(delta) * np.cos(eps))
            for a in (1, -1):
                expected = a * c * np.arctanh(np.sin(eps) * np.sin(d_read))
                assert abs(got[a][0] - expected) < 1e-10
                assert abs(wrap(got[a][1] - (d_read - delta))) < 1e-10
            assert abs(got[1][0] + got[-1][0]) < 1e-10
        small = shifts(rho, c, 0.02)
        for a in (1, -1):
            assert abs(small[a][1] - 0.02**2 / 4 * np.sin(2 * delta)) < 1e-7


# ---- film on substrate -----------------------------------------------------
wavelength, incidence = 633.0, 70 * deg          # nm, rad
n_sub, n_film, thickness = 3.88 - 0.02j, 1.46, 100.0


def film_rho(d, nf):
    n = [1.0 + 0j, nf + 0j, n_sub]
    cs = [np.sqrt(1 - (np.sin(incidence) / m) ** 2) for m in n]
    X = np.exp(-4j * np.pi * nf * cs[1] * d / wavelength)

    def rp(i, j):
        return (n[j]*cs[i] - n[i]*cs[j]) / (n[j]*cs[i] + n[i]*cs[j])

    def rs(i, j):
        return (n[i]*cs[i] - n[j]*cs[j]) / (n[i]*cs[i] + n[j]*cs[j])

    total = [(r(0, 1) + r(1, 2) * X) / (1 + r(0, 1) * r(1, 2) * X) for r in (rp, rs)]
    return total[0] / total[1]


def matrix_rho(d, nf):
    """Same ratio from tangential fields and the characteristic matrix."""
    n = [1.0 + 0j, nf + 0j, n_sub]
    cs = [np.sqrt(1 - (np.sin(incidence) / m) ** 2) for m in n]
    beta = 2 * np.pi * nf * cs[1] * d / wavelength
    r = []
    for power in (-1, 1):                        # p, then s admittances
        y = [m * q**power for m, q in zip(n, cs)]
        layer = np.array([[np.cos(beta), 1j * np.sin(beta) / y[1]],
                          [1j * y[1] * np.sin(beta), np.cos(beta)]])
        B, H = layer @ np.array([1.0, y[2]])
        r.append((y[0] * B - H) / (y[0] * B + H))
    return -r[0] / r[1]


def invert(psi, delta):
    """Thickness (nm) and film index from a pair of readings."""
    target = np.tan(psi) * np.exp(1j * delta)

    def miss(v):
        z = film_rho(100 * v[0], v[1]) - target
        return [z.real, z.imag]

    v = fsolve(miss, [thickness / 100, n_film], xtol=1e-12)
    assert np.hypot(*miss(v)) < 1e-8
    return 100 * v[0], v[1]


rho = film_rho(thickness, n_film)
assert abs(rho - matrix_rho(thickness, n_film)) < 1e-11
psi0, delta0 = np.arctan(abs(rho)), float(np.angle(rho))
eps = 2 * deg

print(f"wavelength {wavelength:.0f} nm, incidence {incidence/deg:.0f} deg")
print(f"film: thickness {thickness:.0f} nm, index {n_film:.2f}")
print(f"substrate: n {n_sub.real:.2f}, k {-n_sub.imag:.2f}")
print(f"true Psi {psi0/deg:.4f} deg, true Delta {delta0/deg:.4f} deg")
print(f"retardance error eps {eps/deg:.2f} deg = {eps:.5f} rad")
print(f"plate design wavelength giving this eps {wavelength*(1+eps/(np.pi/2)):.1f} nm")
print(f"first-order |shift of ln tan Psi| {abs(eps*np.sin(delta0)):.5f}")
first_psi = 0.5 * eps * np.sin(2 * psi0) * np.sin(delta0)
print(f"first-order |shift of Psi| {abs(first_psi)/deg:.4f} deg")
print(f"second-order shift of Delta {eps**2/4*np.sin(2*delta0)/deg:.5f} deg")

reading = {}
for c in (1, -1):
    sh = shifts(rho, c, eps)
    for a, (P, A) in sorted(find_nulls(rho, c, eps).items(), reverse=True):
        reading[c, a] = read_zone(c, a, P, A)
        psi, delta = reading[c, a]
        print(f"C {45*c:+d} deg: P {P/deg:.4f} deg, A {A/deg:+.4f} deg")
        print(f"   Psi read {psi/deg:.4f} deg, Delta read {wrap(delta)/deg:.4f} deg")
        print(f"   shifts: ln tan Psi {sh[a][0]:+.6f}, Delta {sh[a][1]/deg:+.5f} deg")
        assert abs((psi - psi0) - a * c * first_psi) < 2 * eps**2

# one null confirmed by minimizing the detected intensity over both azimuths
P1, A1 = find_nulls(rho, 1, eps)[1]
M1 = optics_matrix(rho, 1, eps)


def intensity(v):
    E = M1 @ np.array([np.cos(v[0]), np.sin(v[0])])
    return abs(np.cos(v[1]) * E[0] + np.sin(v[1]) * E[1]) ** 2


best = minimize(intensity, [P1 + 0.03, A1 - 0.02], method="Nelder-Mead",
                options={"xatol": 1e-9, "fatol": 1e-18, "maxiter": 1000})
assert np.allclose(best.x, [P1, A1], atol=1e-6)


def average(z1, z2):
    """Geometric mean of tan Psi and mean Delta of two zones."""
    psi = np.arctan(np.sqrt(np.tan(z1[0]) * np.tan(z2[0])))
    return psi, z1[1] + wrap(z2[1] - z1[1]) / 2


pair = average(reading[1, 1], reading[1, -1])
wrong_pair = average(reading[1, 1], reading[-1, -1])
assert abs(pair[0] - psi0) < 1e-11
assert abs(wrong_pair[0] - reading[1, 1][0]) < 1e-11
print(f"pair at C +45 deg, geometric mean: Psi {pair[0]/deg:.4f} deg")
print(f"pair with C and A both reversed: Psi {wrong_pair[0]/deg:.4f} deg")
arith = (reading[1, 1][0] + reading[1, -1][0]) / 2 - psi0
arith_formula = (eps * np.sin(delta0)) ** 2 * np.sin(4 * psi0) / 8
assert abs(arith - arith_formula) < 1e-6
# the same residual on a sample where sin(4 Psi) is large
rho_t = np.tan(20 * deg) * np.exp(1j * 80 * deg)
nulls_t = find_nulls(rho_t, 1, eps)
arith_t = (abs(nulls_t[1][1]) + abs(nulls_t[-1][1])) / 2 - 20 * deg
formula_t = (eps * np.sin(80 * deg)) ** 2 * np.sin(80 * deg) / 8
assert abs(arith_t / formula_t - 1) < 0.02
print(f"arithmetic mean of Psi minus true Psi {arith/deg:+.6f} deg")

half_log = 0.5 * np.log(np.tan(reading[1, 1][0]) / np.tan(reading[1, -1][0]))
eps_found = np.arcsin(np.tanh(half_log) / np.sin(pair[1]))
assert abs(eps_found - eps) < 1e-10
print(f"half log ratio of the pair {half_log:+.6f}")
print(f"eps recovered from the pair {eps_found/deg:.4f} deg")

fits = {}
for name, z in (("A > 0 only", reading[1, 1]), ("A < 0 only", reading[1, -1]),
                ("pair mean", pair)):
    fits[name] = invert(*z)
    print(f"C +45 deg, {name}: film {fits[name][0]:.3f} nm, index {fits[name][1]:.5f}")


def fit_error(v):
    return np.hypot(v[0] / thickness - 1, v[1] / n_film - 1)


assert fit_error(fits["pair mean"]) < 0.1 * min(fit_error(fits["A > 0 only"]),
                                                fit_error(fits["A < 0 only"]))

# ---- effects left out of the main result, sized for this example ------------
phase = np.linspace(0, np.pi, 20001)


def plate_eta(R):
    """Largest |ln amplitude ratio| from coherent reflections in a quarter-wave plate."""
    fast = 1 / (1 - R * np.exp(-2j * phase))
    slow = 1 / (1 - R * np.exp(-2j * (phase + np.pi / 2)))
    return float(np.max(np.abs(np.log(np.abs(slow / fast)))))


R_bare = ((1.54 - 1) / (1.54 + 1)) ** 2
for label, R in (("coated", 0.0025), ("uncoated", R_bare)):
    eta = plate_eta(R)
    assert abs(eta - 2 * np.arctanh(R)) < 1e-6
    s = shifts(rho, 1, eps, eta=eta)
    print(f"{label} plate, face reflectance {100*R:.2f} %: largest eta {eta:.5f}")
    print(f"   Delta shift A>0 {s[1][1]/deg:+.4f}, A<0 {s[-1][1]/deg:+.4f},"
          f" mean {(s[1][1]+s[-1][1])/2/deg:+.4f} deg")

gamma = 0.1 * deg
s = {c: shifts(rho, c, eps, gamma=gamma) for c in (1, -1)}
mean_pair = (s[1][1][1] + s[1][-1][1]) / 2
mean_four = sum(s[c][a][1] for c in (1, -1) for a in (1, -1)) / 4
assert abs(mean_four) < 0.1 * abs(mean_pair)
print(f"compensator azimuth error {gamma/deg:.2f} deg: Delta shift")
print(f"   pair mean {mean_pair/deg:+.4f} deg, four-zone mean {mean_four/deg:+.4f} deg")
mean_log = (s[1][1][0] + s[1][-1][0]) / 2
d_g, n_g = invert(np.arctan(abs(rho) * np.exp(mean_log)), delta0 + mean_pair)
print(f"   film from that pair mean {d_g:.3f} nm, index {n_g:.5f}")

temp_coeff, temp_step = 1e-4, 10.0               # rough relative change per K, and K
eps_temp = np.pi / 2 * temp_coeff * temp_step
psi_temp = abs(0.5 * eps_temp * np.sin(2 * psi0) * np.sin(delta0))
print(f"birefringence drift {temp_coeff:.0e} per K over {temp_step:.0f} K:")
print(f"   |eps| change {eps_temp/deg:.3f} deg, |Psi| change {psi_temp/deg:.4f} deg")

print("all good")
```

Running it gives:

```
wavelength 633 nm, incidence 70 deg
film: thickness 100 nm, index 1.46
substrate: n 3.88, k 0.02
true Psi 41.2088 deg, true Delta 79.5255 deg
retardance error eps 2.00 deg = 0.03491 rad
plate design wavelength giving this eps 647.1 nm
first-order |shift of ln tan Psi| 0.03432
first-order |shift of Psi| 0.9747 deg
second-order shift of Delta 0.00624 deg
C +45 deg: P 95.2341 deg, A +42.1858 deg
   Psi read 42.1858 deg, Delta read 79.5318 deg
   shifts: ln tan Psi +0.034332, Delta +0.00624 deg
C +45 deg: P 5.2341 deg, A -40.2363 deg
   Psi read 40.2363 deg, Delta read 79.5318 deg
   shifts: ln tan Psi -0.034332, Delta +0.00624 deg
C -45 deg: P 174.7659 deg, A +40.2363 deg
   Psi read 40.2363 deg, Delta read 79.5318 deg
   shifts: ln tan Psi -0.034332, Delta +0.00624 deg
C -45 deg: P 84.7659 deg, A -42.1858 deg
   Psi read 42.1858 deg, Delta read 79.5318 deg
   shifts: ln tan Psi +0.034332, Delta +0.00624 deg
pair at C +45 deg, geometric mean: Psi 41.2088 deg
pair with C and A both reversed: Psi 42.1858 deg
arithmetic mean of Psi minus true Psi +0.002207 deg
half log ratio of the pair +0.034332
eps recovered from the pair 2.0000 deg
C +45 deg, A > 0 only: film 101.606 nm, index 1.46122
C +45 deg, A < 0 only: film 98.271 nm, index 1.45906
C +45 deg, pair mean: film 100.008 nm, index 1.45993
coated plate, face reflectance 0.25 %: largest eta 0.00500
   Delta shift A>0 +0.2881, A<0 -0.2753, mean +0.0064 deg
uncoated plate, face reflectance 4.52 %: largest eta 0.09046
   Delta shift A>0 +5.1381, A<0 -5.0421, mean +0.0480 deg
compensator azimuth error 0.10 deg: Delta shift
   pair mean -0.2006 deg, four-zone mean +0.0062 deg
   film from that pair mean 99.755 nm, index 1.46238
birefringence drift 1e-04 per K over 10 K:
   |eps| change 0.090 deg, |Psi| change 0.0439 deg
all good
```
